# Wigner's average of the squared 6j symbol: a program that tests the result

```python
"""Wigner's estimate of the locally averaged squared 6j symbol.

Result under test: mean of {j1 j2 j12; j3 J j23}^2 over neighbouring j23
is close to 1/(24 pi V), where V is the volume of the tetrahedron whose
edges are the lengths j + 1/2 (units of hbar).
Vectors: J12 = J1 + J2, J23 = J2 + J3, J = J12 + J3.
phi: angle between the parts of J2 and J3 perpendicular to J12.
"""
from fractions import Fraction
from itertools import combinations
from math import comb, factorial, pi
import numpy as np


def sixj_squared(j1, j2, j12, j3, J, j23):
    """Exact square from Racah's finite sum, in integer arithmetic."""
    triads = [(j1, j2, j12), (j1, J, j23), (j3, j2, j23), (j3, J, j12)]
    t = [int(sum(triad)) for triad in triads]
    q = [int(j1 + j2 + j3 + J), int(j2 + j12 + J + j23),
         int(j12 + j1 + j23 + j3)]
    numerator, denominator = 1, 1
    for a, b, c in triads:
        for n in (a + b - c, a - b + c, -a + b + c):
            if n < 0:
                return 0.0
            numerator *= factorial(int(n))
        denominator *= factorial(int(a + b + c) + 1)
    total = 0
    for s in range(max(t), min(q) + 1):
        term = comb(s + 1, t[0] + 1)
        for k in range(3):
            term *= comb(q[k] - t[k + 1], s - t[k + 1])
        total += (-1) ** s * term
    numerator *= (factorial(t[0] + 1) * total) ** 2
    for k in range(3):
        denominator *= factorial(q[k] - t[k + 1]) ** 2
    return float(Fraction(numerator, denominator))


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2, (raising - raising.T) / 2j,
            np.diag(m)]


def projector(components, j):
    """Projector on the eigenspace j(j+1) of a squared vector operator."""
    square = sum(c @ c for c in components)
    values, states = np.linalg.eigh(square)
    chosen = states[:, abs(values - j * (j + 1)) < 1e-7]
    return chosen @ chosen.conj().T


# Recoupling probability from explicit spin operators, small spins
s1, s2, s3, s12, s_total = 1, 1.5, 2, 2.5, 2.5
e1, e2, e3 = (np.eye(int(2 * s + 1)) for s in (s1, s2, s3))
op1 = [np.kron(np.kron(a, e2), e3) for a in spin_matrices(s1)]
op2 = [np.kron(np.kron(e1, a), e3) for a in spin_matrices(s2)]
op3 = [np.kron(np.kron(e1, e2), a) for a in spin_matrices(s3)]
proj12 = projector([a + b for a, b in zip(op1, op2)], s12)
proj_total = projector([a + b + c for a, b, c in zip(op1, op2, op3)],
                       s_total)
state = proj12 @ proj_total
recoupling_error = 0.0
for s23 in (0.5, 1.5, 2.5, 3.5):
    proj23 = projector([a + b for a, b in zip(op2, op3)], s23)
    from_operators = np.trace(state @ proj23).real / (2 * s_total + 1)
    from_sixj = ((2 * s12 + 1) * (2 * s23 + 1)
                 * sixj_squared(s1, s2, s12, s3, s_total, s23))
    recoupling_error = max(recoupling_error,
                           abs(from_operators - from_sixj))
assert recoupling_error < 1e-10


class Tetrahedron:
    """Five fixed labels; the sixth edge J23 is varied."""

    def __init__(self, j1, j2, j3, J, j12):
        self.labels = (j1, j2, j3, J, j12)
        self.L1, self.L2, self.L3, self.L, self.L12 = (
            x + 0.5 for x in self.labels)
        self.p2 = (self.L12**2 + self.L2**2 - self.L1**2) / (2 * self.L12)
        self.p3 = (self.L**2 - self.L12**2 - self.L3**2) / (2 * self.L12)
        self.h2 = np.sqrt(self.L2**2 - self.p2**2)
        self.h3 = np.sqrt(self.L3**2 - self.p3**2)

    def exact(self, j23):
        j1, j2, j3, J, j12 = self.labels
        return sixj_squared(j1, j2, j12, j3, J, j23)

    def cos_phi(self, L23):
        constant = self.L2**2 + self.L3**2 + 2 * self.p2 * self.p3
        return (L23**2 - constant) / (2 * self.h2 * self.h3)

    def volume(self, L23):
        """Cayley-Menger determinant of the six lengths."""
        a, b, c, d, e, f = (x**2 for x in (
            self.L1, self.L12, self.L, self.L2, L23, self.L3))
        matrix = np.array([[0, 1, 1, 1, 1], [1, 0, a, b, c],
                           [1, a, 0, d, e], [1, b, d, 0, f],
                           [1, c, e, f, 0]], float)
        return np.sqrt(np.linalg.det(matrix) / 288)

    def estimate(self, j23):
        return 1 / (24 * pi * self.volume(j23 + 0.5))

    def vectors(self, phi):
        v2 = np.array([self.h2, 0, self.p2])
        v3 = np.array([self.h3 * np.cos(phi), self.h3 * np.sin(phi),
                       self.p3])
        return np.array([0, 0, self.L12]) - v2, v2, v3

    def phase_and_angle(self, j23):
        """Ponzano-Regge phase and exterior dihedral angle at J23."""
        v1, v2, v3 = self.vectors(np.arccos(self.cos_phi(j23 + 0.5)))
        corners = [np.zeros(3), v1, v1 + v2, v1 + v2 + v3]
        phase = pi / 4
        for a, b in combinations(range(4), 2):
            edge = corners[b] - corners[a]
            length = np.linalg.norm(edge)
            unit = edge / length
            sides = []
            for c in set(range(4)) - {a, b}:
                side = corners[c] - corners[a]
                side = side - (side @ unit) * unit
                sides.append(side / np.linalg.norm(side))
            exterior = pi - np.arccos(np.clip(sides[0] @ sides[1], -1, 1))
            phase += length * exterior
            if (a, b) == (1, 3):
                angle23 = exterior
        return phase, angle23


tet = Tetrahedron(50, 60, 55, 65, 70)
j1, j2, j3, J, j12 = tet.labels
all_j23 = np.arange(max(abs(j2 - j3), abs(j1 - J)),
                    min(j2 + j3, j1 + J) + 1)
exact = {int(j): tet.exact(int(j)) for j in all_j23}
probability = {j: (2 * j12 + 1) * (2 * j + 1) * exact[j] for j in exact}
norm = sum(probability.values())
assert abs(norm - 1) < 1e-11

# Volume and Jacobian from explicit vectors
for phi in (0.6, 1.3, 2.4):
    v1, v2, v3 = tet.vectors(phi)
    assert abs(np.linalg.norm(v1) - tet.L1) < 1e-10
    assert abs(np.linalg.norm(v1 + v2 + v3) - tet.L) < 1e-10
    L23 = np.linalg.norm(v2 + v3)
    triple = abs(v1 @ np.cross(v2, v3)) / 6
    assert abs(tet.volume(L23) / triple - 1) < 1e-8
    step = 1e-5
    ends = [np.linalg.norm(sum(tet.vectors(phi + s)[1:]))
            for s in (-step, step)]
    slope = abs(ends[1] - ends[0]) / (2 * step)
    assert abs(slope * tet.L12 * L23 / (6 * triple) - 1) < 1e-6

# Density of J23 by counting uniformly spaced dihedral angles
n_angles = 400000
angles = (np.arange(n_angles) + 0.5) * 2 * pi / n_angles
L23_samples = np.sqrt((tet.h2 + tet.h3 * np.cos(angles))**2
                      + (tet.h3 * np.sin(angles))**2
                      + (tet.p2 + tet.p3)**2)
for j in (40, 60, 80):
    counted = np.mean((L23_samples >= j) & (L23_samples < j + 1))
    density = tet.L12 * (j + 0.5) / (6 * pi * tet.volume(j + 0.5))
    assert abs(counted / density - 1) < 2e-3
    if j == 60:
        counted60, density60 = counted, density

# Exact quantum moments against those of a uniform angle; the exact sums
# include labels outside the classical range, where |cos_phi| exceeds 1
moments = [sum(p * tet.cos_phi(j + 0.5)**n
               for j, p in probability.items()) for n in (1, 2, 4)]
uniform_moments = [np.mean(np.cos(angles)**n) for n in (1, 2, 4)]
# Corrections are of relative order 1/j^2 with moderate coefficients
assert np.allclose(moments, uniform_moments, atol=3e-3)

# Probability of a whole block of labels
block_exact = sum(probability[j] for j in range(40, 80))
block_classical = (np.arccos(tet.cos_phi(40))
                   - np.arccos(tet.cos_phi(80))) / pi
# The two ends of the block leave about half a label's probability each
assert abs(block_exact - block_classical) < 0.015


def oscillation_error(tetra, labels):
    errors = []
    for j in labels:
        phase, _ = tetra.phase_and_angle(j)
        scaled = tetra.exact(j) * 12 * pi * tetra.volume(j + 0.5)
        errors.append(abs(scaled - np.cos(phase)**2))
    return max(errors)


error_large = oscillation_error(tet, range(40, 81))
error_small = oscillation_error(Tetrahedron(10, 12, 11, 13, 14),
                                range(8, 17))
assert error_large < 0.05
assert error_large < error_small

# Local averages over 13 neighbouring labels
flat = np.ones(13) / 13
binomial = np.array([comb(12, k) for k in range(13)]) / 2**12
rows = []
for centre in (40, 50, 60, 70, 80):
    window = range(centre - 6, centre + 7)
    values = np.array([exact[j] for j in window])
    estimates = np.array([tet.estimate(j) for j in window])
    _, angle23 = tet.phase_and_angle(centre)
    ratio_flat = flat @ values / (flat @ estimates)
    ratio_bin = binomial @ values / (binomial @ estimates)
    # Ripple left by each window, plus room for slowly varying V and angle
    assert abs(ratio_flat - 1) < 1 / (13 * np.sin(angle23)) + 0.02
    assert abs(ratio_bin - 1) < abs(np.cos(angle23))**12 + 0.03
    rows.append((centre, np.degrees(np.arccos(tet.cos_phi(centre + 0.5))),
                 np.degrees(angle23), tet.volume(centre + 0.5),
                 tet.estimate(centre), exact[centre], flat @ values,
                 binomial @ values, ratio_flat, ratio_bin))

single = [exact[j] / tet.estimate(j) for j in range(40, 81)]
assert min(single) < 0.2 and max(single) > 1.8

# Flat tetrahedra and the forbidden region
constant = tet.L2**2 + tet.L3**2 + 2 * tet.p2 * tet.p3
L23_min = np.sqrt(constant - 2 * tet.h2 * tet.h3)
L23_max = np.sqrt(constant + 2 * tet.h2 * tet.h3)
edge_label = int(np.floor(L23_max - 0.5))
edge_ratio = tet.estimate(edge_label) / exact[edge_label]
assert edge_ratio > 2
tail = [exact[j] for j in range(edge_label + 1, int(all_j23[-1]) + 1)]
assert all(a > b for a, b in zip(tail, tail[1:]))
assert exact[110] < 1e-6 * exact[60]
outside = sum(p for j, p in probability.items()
              if not L23_min < j + 0.5 < L23_max)

print("Labels j1, j2, j3, J, j12 (dimensionless):", *tet.labels)
print("Lengths J1, J2, J3, J, J12 (hbar):", tet.L1, tet.L2, tet.L3,
      tet.L, tet.L12)
print(f"Components p2, p3 along J12 (hbar): {tet.p2:.3f}, {tet.p3:.3f}")
print(f"Perpendicular h2, h3 (hbar): {tet.h2:.3f}, {tet.h3:.3f}")
print(f"Quantum range of j23: {all_j23[0]} to {all_j23[-1]}")
print(f"Classical range of J23 (hbar): {L23_min:.3f} to {L23_max:.3f}")
print(f"Sum of exact probabilities: {norm:.10f}")
print(f"Small-spin recoupling, largest error: {recoupling_error:.1e}")
print(f"Probability of J23 in [60,61], counted angles: {counted60:.6f}")
print(f"Same from J12*J23/(6 pi V), unit interval: {density60:.6f}")
print(f"Exact probability of the single label 60: {probability[60]:.6f}")
for n, m, u in zip((1, 2, 4), moments, uniform_moments):
    print(f"Mean cos(phi)^{n}: exact {m:.5f}, uniform {abs(u):.5f}")
print(f"Probability of j23 = 40..79: exact {block_exact:.5f}, "
      f"uniform angle {block_classical:.5f}")
print("Local averages over 13 labels (6j squares in units of 1e-6):")
for (c, phi, th, vol, est, one, mf, mb, rf, rb) in rows:
    print(f"j23={c}: phi={phi:.2f} deg, theta23={th:.2f} deg, "
          f"V={vol:.1f} hbar^3")
    print(f"  1/(24 pi V)={est*1e6:.4f}, single exact={one*1e6:.4f}, "
          f"flat mean={mf*1e6:.4f}, binomial mean={mb*1e6:.4f}")
    print(f"  exact/estimate, same weights: flat {rf:.4f}, "
          f"binomial {rb:.4f}")
print(f"Single exact/estimate, j23=40..80: min {min(single):.4f}, "
      f"max {max(single):.4f}")
print(f"Largest error of cos^2 law, spins 50-70: {error_large:.4f}")
print(f"Largest error of cos^2 law, spins 10-14: {error_small:.4f}")
print(f"Near-flat label j23={edge_label}: estimate "
      f"{tet.estimate(edge_label)*1e6:.3f}e-6, exact "
      f"{exact[edge_label]*1e6:.3f}e-6, ratio {edge_ratio:.2f}")
print(f"Exact probability outside classical range: {outside:.5f}")
print(f"Exact 6j square at j23=110: {exact[110]:.2e}")
print("every check passed")
```

Output:

```
Labels j1, j2, j3, J, j12 (dimensionless): 50 60 55 65 70
Lengths J1, J2, J3, J, J12 (hbar): 50.5 60.5 55.5 65.5 70.5
Components p2, p3 along J12 (hbar): 43.122, -26.668
Perpendicular h2, h3 (hbar): 42.435, 48.673
Quantum range of j23: 15 to 115
Classical range of J23 (hbar): 17.597 to 92.582
Sum of exact probabilities: 1.0000000000
Small-spin recoupling, largest error: 9.5e-18
Probability of J23 in [60,61], counted angles: 0.009495
Same from J12*J23/(6 pi V), unit interval: 0.009495
Exact probability of the single label 60: 0.018409
Mean cos(phi)^1: exact -0.00003, uniform 0.00000
Mean cos(phi)^2: exact 0.50002, uniform 0.50000
Mean cos(phi)^4: exact 0.37529, uniform 0.37500
Probability of j23 = 40..79: exact 0.39722, uniform angle 0.39867
Local averages over 13 labels (6j squares in units of 1e-6):
j23=40: phi=132.68 deg, theta23=103.90 deg, V=17841.6 hbar^3
  1/(24 pi V)=0.7434, single exact=1.1441, flat mean=0.7019, binomial mean=0.7454
  exact/estimate, same weights: flat 0.9312, binomial 0.9998
j23=50: phi=117.23 deg, theta23=98.24 deg, V=21578.8 hbar^3
  1/(24 pi V)=0.6146, single exact=0.7124, flat mean=0.6184, binomial mean=0.6156
  exact/estimate, same weights: flat 0.9984, binomial 0.9999
j23=60: phi=100.89 deg, theta23=91.55 deg, V=23831.9 hbar^3
  1/(24 pi V)=0.5565, single exact=1.0790, flat mean=0.6006, binomial mean=0.5572
  exact/estimate, same weights: flat 1.0724, binomial 0.9999
j23=70: phi=82.63 deg, theta23=82.17 deg, V=24068.3 hbar^3
  1/(24 pi V)=0.5511, single exact=0.9949, flat mean=0.5528, binomial mean=0.5520
  exact/estimate, same weights: flat 0.9937, binomial 0.9998
j23=80: phi=60.41 deg, theta23=66.90 deg, V=21103.6 hbar^3
  1/(24 pi V)=0.6285, single exact=1.1748, flat mean=0.6842, binomial mean=0.6321
  exact/estimate, same weights: flat 1.0525, binomial 0.9992
Single exact/estimate, j23=40..80: min 0.0001, max 1.9989
Largest error of cos^2 law, spins 50-70: 0.0053
Largest error of cos^2 law, spins 10-14: 0.0155
Near-flat label j23=92: estimate 6.401e-6, exact 1.127e-6, ratio 5.68
Exact probability outside classical range: 0.03244
Exact 6j square at j23=110: 3.27e-29
every check passed
```
